# The Long-Tube Clausing Limit for Diffuse Molecular Flow

## The situation

An etch or deposition gas must reach the floor of a deep, narrow hole. At low pressure its molecules seldom meet one another inside the hole. They fly from wall to wall, and a rough wall sends each one off in a direction unrelated to its arrival. Most entrants therefore wander back out of the mouth. What fraction gets through?

Let the hole be a circular tube of radius \(r\) and length \(L\). The assumptions are:

- Gas enters one end with uniform flux \(\nu\) (molecules per area and time) and cosine-distributed directions, as from a gas at rest.
- Molecules do not collide with each other.
- The wall returns every molecule at its point of impact, by the cosine law: the probability per solid angle is \(\cos\theta/\pi\), with \(\theta\) measured from the normal.
- The far end is open to vacuum or closed by a floor that absorbs every arrival.

The transmission probability \(W\) is the fraction of entrants that reaches the far end. We show that
\[
W\le\frac{8r}{3L}\ \text{ for every } L,\qquad \frac{WL}{r}\to\frac83\ \text{ as }\ \frac Lr\to\infty .
\]
Molecular speed does not enter, because a steady flow counts paths, not times.

## One flight from wall to wall

Take wall points \((r,0,0)\) and \((r\cos\varphi,r\sin\varphi,s)\), and write \(g=1-\cos\varphi\). Their squared distance is
\[
d^2=r^2(1-\cos\varphi)^2+r^2\sin^2\varphi+s^2=s^2+2r^2g .
\]
The connecting line has component \(rg\) along the inward normal at either end, so both cosines equal \(rg/d\). A target area \(dA'=r\,d\varphi\,ds\) fills the solid angle \((rg/d)\,dA'/d^2\). Multiplying by \((rg/d)/\pi\) and integrating around the ring gives the probability per axial length of landing at separation \(s\):
\[
K(s)=\frac{r^3}{\pi}\int_0^{2\pi}\frac{g^2\,d\varphi}{(s^2+2r^2g)^2}.
\]
\(K\) is even in \(s\). Its integral over all \(s\) is 1, since in an endless tube every flight ends on the wall, apart from directions of zero probability.

For the closed form set \(b=s^2/(2r^2)\). The denominator is \(4r^4(b+g)^2\), and
\[
\frac{g^2}{(b+g)^2}=1-\frac{2b}{b+g}+\frac{b^2}{(b+g)^2}.
\]
The standard integral \(\int_0^{2\pi}d\varphi/(b+g)=2\pi/\sqrt{b(b+2)}\), and minus its derivative in \(b\), give
\[
K=\frac1{2r}\left[1-2\sqrt{\frac b{b+2}}+\frac{\sqrt b\,(b+1)}{(b+2)^{3/2}}\right]
=\frac1{2r}\left[1-\frac{\sqrt b\,(b+3)}{(b+2)^{3/2}}\right].
\]
Restoring \(s\ge0\),
\[
K(s)=\frac1{2r}\left[1-\frac{s(s^2+6r^2)}{(s^2+4r^2)^{3/2}}\right].
\]

Two bounds follow. The subtracted term is not negative, so \(K\le1/(2r)\). With \(u=r^2/s^2\) the bracket is \(f(u)=1-(1+6u)(1+4u)^{-3/2}\), and
\[
f'(u)=\frac{-6(1+4u)+6(1+6u)}{(1+4u)^{5/2}}=\frac{12u}{(1+4u)^{5/2}}\le12u .
\]
Since \(f(0)=0\), \(f\le6u^2\), hence \(K\le3r^3/s^4\). As \(u\to0\), \(f/u^2\to6\), so \(s^4K\to3r^3\). Long flights are rare, but their probability falls as a power, not exponentially.

## The equation for the wall flux

Let \(\nu q(x)\) be the flux leaving the wall at depth \(x\). The entrance can be replaced by a virtual tube at \(x<0\) whose wall emits \(\nu\) uniformly. To see this, follow any ray arriving at the mouth backwards. It meets the virtual wall, which sends out \(\nu/\pi\) per solid angle and per area normal to the ray. This intensity is unchanged along the ray, so the mouth receives \(\nu/\pi\) from every forward direction, which is the prescribed cosine flux of total \(\nu\).

Set \(q=1\) for \(x<0\) and \(q=0\) for \(x>L\), where nothing comes back. Inside, the flux leaving equals the flux arriving:
\[
q(x)=\int_{-\infty}^{\infty}K(x-y)\,q(y)\,dy,\qquad 0<x<L .
\]
A solution exists and is unique. Let \(F(s)=\int_s^\infty K\,du\) be the chance of crossing a section at distance \(s\). From any interior point a flight leaves the tube with probability \(F(x)+F(L-x)\ge2F(L)>0\). The right side therefore shrinks the largest difference between two trial functions by at least the factor \(1-2F(L)\), so iteration converges. It keeps values in \([0,1]\), so \(0\le q\le1\).

## Flow as an energy

The net number per time crossing the section at \(z\) is \(2\pi r\nu\,j(z)\), with
\[
j(z)=\iint_{x<z<y}K(y-x)\,[q(x)-q(y)]\,dx\,dy .
\]
At \(z=L\) nothing returns, so this is the transmitted flow. Dividing by the entering rate \(\pi r^2\nu\),
\[
W=\frac{2j(L)}r .
\]

For a bounded function \(p\) equal to 1 at \(x<0\) and 0 at \(x>L\), define
\[
B(q,p)=\iint_{x<y}K(y-x)[q(x)-q(y)][p(x)-p(y)]\,dx\,dy .
\]
Two such functions differ by an \(h\) that vanishes outside the tube. Extending the integral to all \(x,y\) counts each pair twice, and exchanging \(x\) and \(y\) in the term with \(h(y)\) gives
\[
B(q,h)=\iint K(y-x)[q(x)-q(y)]\,h(x)\,dx\,dy
=\int_0^L h(x)\Big[q(x)-\int K(x-y)q(y)\,dy\Big]dx=0 .
\]
So \(B(q,p)\) is the same for every admissible \(p\). If \(p\) steps from 1 to 0 at \(z\), then \(p(x)-p(y)=1\) exactly for \(x<z<y\), and \(B(q,p)=j(z)\). Hence \(j\) is the same at every section, as conservation demands. Choosing \(p=q\) gives
\[
j=E[q],\qquad E[p]=\iint_{x<y}K(y-x)[p(x)-p(y)]^2dx\,dy .
\]

## The second moment

The number \(8/3\) comes from \(M=\int_0^\infty s^2K\,ds\). Integrate over \(s\) first. With \(g=2\sin^2(\varphi/2)\) and \(a=2r\sin(\varphi/2)\), the denominator of \(K\) is \((s^2+a^2)^2\). Integration by parts gives
\[
\int_0^\infty\frac{s^2ds}{(s^2+a^2)^2}=\frac12\int_0^\infty\frac{ds}{s^2+a^2}=\frac{\pi}{4a}.
\]
Therefore
\[
M=\frac{r^3}{\pi}\int_0^{2\pi}\frac{4\sin^4(\varphi/2)\,\pi}{8r\sin(\varphi/2)}\,d\varphi
=\frac{r^2}2\int_0^{2\pi}\sin^3\frac\varphi2\,d\varphi=\frac{r^2}{2}\cdot\frac83=\frac{4r^2}3 .
\]

## The upper bound

The Cauchy–Schwarz inequality with weight \(K\) gives \(j^2=B(q,p)^2\le E[q]E[p]=jE[p]\), so \(j\le E[p]\). Let \(p\) fall linearly from 1 to 0 across the tube. Then \(p(x)-p(x+s)=o(x)/L\), where \(o(x)\) is the length of \((x,x+s)\) lying inside the tube. Clearly \(o\le s\). Also \(\int o\,dx=sL\), because each interior point is covered for a range \(s\) of \(x\). Thus
\[
\int[p(x)-p(x+s)]^2dx\le\frac{s\cdot sL}{L^2}=\frac{s^2}L,
\qquad j\le\frac ML=\frac{4r^2}{3L},
\]
and \(W=2j/r\le8r/(3L)\).

## The lower bound and the limit

For any fixed \(s>0\), shifting \(q\) by \(s\) gives
\[
\int_{-\infty}^{\infty}[q(x)-q(x+s)]\,dx=s ,
\]
since the integrals over a long interval cancel except for a piece of length \(s\) at each end, where \(q\) is 1 and 0. Multiply by \(sK(s)\) and integrate over \(0<s<L\). The right side becomes \(M_L=\int_0^Ls^2K\,ds\). On the left the integrand vanishes unless \(-s<x<L\), a range of length \(L+s\). Cauchy–Schwarz then gives
\[
M_L^2\le\left[\int_0^L s^2K(s)(L+s)\,ds\right]E[q]=(LM_L+T_L)\,j,\qquad T_L=\int_0^Ls^3K\,ds .
\]

The bounds on \(K\) give, for \(L>r\),
\[
M_L\ge m=\frac{4r^2}3-\int_L^\infty\frac{3r^3}{s^2}ds=\frac{4r^2}3-\frac{3r^3}L,
\]
\[
T_L\le t=\int_0^r\frac{s^3}{2r}ds+\int_r^L\frac{3r^3}s\,ds=\frac{r^3}8+3r^3\ln\frac Lr .
\]
For \(m>0\), that is \(L>9r/4\), the quotient \(m^2/(Lm+t)\) rises with \(m\) and falls with \(t\), so
\[
W\ge\frac{2}{r}\,\frac{m^2}{Lm+t}\ge\frac2{rL}\left(m-\frac tL\right)
=\frac{8r}{3L}-\frac{r^2}{L^2}\left(\frac{25}4+6\ln\frac Lr\right).
\]
The second inequality uses \(1/(1+\epsilon)\ge1-\epsilon\) with \(\epsilon=t/(Lm)\). Multiplied by \(L/r\), the correction vanishes as \(L/r\to\infty\). With the upper bound this proves the limit.

The logarithm is real. For \(s<L\) the overlap \(o\) equals \(s\) over a range \(L-s\) and has a ramp of length \(s\) at each end, so \(\int o^2dx=(L-s)s^2+2s^3/3=Ls^2-s^3/3\). Keeping the last term sharpens the upper bound to
\[
W\le\frac{8r}{3L}-\frac{2T_L}{3rL^2}.
\]
Since \(s^4K\to3r^3\), \(T_L\) grows as \(3r^3\ln(L/r)\). To leading order the shortfall thus lies between 2 and 6 times \((r/L)^2\ln(L/r)\).

## Physical reading and the short tube

In a long tube a molecule performs a random walk along the axis with mean-square step \(2M=8r^2/3\) per flight. A linear wall flux of slope \(-1/L\) carries \(j=M/L\), which is the limit. Lengthening the tube lowers the slope, hence \(W\propto1/L\).

Flights straight from mouth to exit contribute
\[
W_{\rm dir}=\frac2r\int_L^\infty F\,ds\le\frac2r\int_L^\infty\frac{r^3}{s^3}ds=\frac{r^2}{L^2},
\]
and approach this value in a long tube. They are a vanishing share of \(W\). In the opposite limit \(L\to0\), integration by parts and the same exchange of integrals give
\[
W_{\rm dir}\to\frac2r\int_0^\infty sK\,ds=\frac2r\cdot\frac{r}{2\pi}\int_0^{2\pi}\sin^2\frac\varphi2\,d\varphi=1 ,
\]
so \(W\to1\), as for a bare opening. There \(8r/(3L)\) exceeds 1 and says nothing.

Numerical solution of the equation for \(q\) shows the approach:

| \(L/r\) | \(W\) | \(8r/(3L)\) | ratio |
|---|---|---|---|
| 10 | 0.1909 | 0.2667 | 0.716 |
| 30 | 0.0769 | 0.0889 | 0.866 |
| 100 | 0.02528 | 0.02667 | 0.948 |
| 1000 | 0.00265 | 0.00267 | 0.99 |

Ray tracing in three dimensions, which uses neither \(K\) nor \(q\), gives 0.1902 at \(L/r=10\).

## Fluorine atoms in a deep etch hole

Take \(r=50\) nm and \(L=5000\) nm, so \(L/r=100\) and depth over diameter is 50. Fluorine atoms (mass 18.998 u) have partial pressure \(p_F=2\) mTorr at \(T=350\) K. The Maxwell distribution gives a mean one-way flux \(n\sqrt{k_BT/(2\pi m_F)}\) at density \(n=p_F/(k_BT)\), so
\[
\nu=\frac{p_F}{\sqrt{2\pi m_Fk_BT}}=8.62\times10^{17}\ \mathrm{cm^{-2}\,s^{-1}} .
\]
The long-tube formula gives \(W=8/300=0.0267\) and a floor flux of \(0.0267\,\nu=2.30\times10^{16}\ \mathrm{cm^{-2}\,s^{-1}}\). The solved \(W=0.0253\) gives \(2.18\times10^{16}\ \mathrm{cm^{-2}\,s^{-1}}\). The limit is 5.5 % above the solved value.

The solved \(q\) is 0.989 just inside the mouth and 0.011 just above the floor. These end jumps lower the mean slope by 2.2 %, which is only part of the 5.2 % shortfall from the limit.

## What the model leaves out

**Wall loss.** Let each wall hit remove a molecule with probability \(\beta\). For slowly varying \(q\), \(\int K(x-y)q(y)\,dy\approx q+Mq''\), and for small \(\beta\) the balance becomes \(Mq''=\beta q\). With \(q(0)=1\) and \(q(L)=0\),
\[
q=\frac{\sinh\kappa(L-x)}{\sinh\kappa L},\qquad \kappa=\sqrt{\frac\beta M}=\frac{\sqrt{3\beta}}{2r}.
\]
The exit flow \(-Mq'(L)=M\kappa/\sinh\kappa L\) is smaller than \(M/L\) by the factor \(\kappa L/\sinh\kappa L\). Loss matters once \(\kappa L\approx1\), here at \(\beta=1.3\times10^{-4}\). The integral equation with loss gives factors 0.876, 0.335 and 0.0096 for \(\beta=10^{-4},10^{-3},10^{-2}\).

At \(\beta=10^{-2}\), \(\kappa L=8.66\) and the diffusion factor is about 0.003, three times too small. The solved \(W\) is then \(2.4\times10^{-4}\), of which direct flights, untouched by wall loss, supply about \(r^2/L^2=10^{-4}\). The diffusion estimate does not contain these direct flights. The rest of the discrepancy is not analysed here.

**Incomplete floor reaction.** Let the floor consume an arrival with probability \(\sigma\) and otherwise re-emit it diffusely. If \(A\) is the mean number of floor arrivals per entrant, and floor illumination is treated as uniform, then \(A=W+(1-\sigma)(1-W)A\), because by symmetry a re-emitted molecule escapes with probability \(W\). The consumed fraction is
\[
\sigma A=\frac{\sigma W}{\sigma+W-\sigma W}.
\]
For \(\sigma=0.1\) this is 0.0206, or 0.815 of the value for a perfectly absorbing floor.

**Mirror reflection.** Let a fraction \(f\) of hits be diffuse and the rest mirror-like. In a circular tube a mirror reflection repeats the previous axial step, so each diffuse departure yields \(N\) equal steps with probability \(f(1-f)^{N-1}\). Then \(\langle N\rangle=1/f\) and \(\langle N^2\rangle=(2-f)/f^2\). The mean-square displacement per flight, and with it the long-tube transmission, rises by \(\langle N^2\rangle/\langle N\rangle=(2-f)/f\). For \(f=0.9\) this is 1.22; ray tracing of this hole gives \(1.21\pm0.02\).

**Gas collisions and atom size.** With a rough collision diameter of 0.35 nm and total pressure 20 mTorr, the mean free path is 3.3 mm. The mean flight between wall hits is one hole diameter, \(3\times10^{-5}\) of that. Only about one flight in 33 000 is interrupted. A molecule that reaches the floor makes over a thousand flights on the way, so a few per cent of these molecules do meet another one. Unlike wall loss, however, a collision only redirects a molecule and does not remove it, and the whole depth is only \(1.5\times10^{-3}\) of the mean free path, so gas collisions are neglected here. The atom's diameter is 0.35 % of the hole's. Shrinking the radius by that fraction lowers the total flow, proportional to \(r^2W\propto r^3\), by about 1 %.

## Beside a real process

A diameter near 100 nm, a depth of several micrometres and a pressure of tens of millitorr are rough typical figures for high-aspect-ratio dielectric etching. The radical pressure and the loss probabilities are illustrative, since both depend strongly on plasma and surface conditions. The result is sensitive to the assumption of an inert sidewall: in this hole, with a floor that absorbs every arrival, \(\beta=10^{-3}\) already cuts the floor flux to a third. If the floor reacts incompletely the cut is deeper, because returned molecules meet the wall again. Real holes may also taper or bow, and their wall chemistry changes during the etch; these effects are not sized here. The limit \(8r/(3L)\) thus serves as a ceiling on the fraction of thermal neutrals, entering with cosine-distributed directions, that reaches the floor of a straight, circular, diffusely scattering hole. Fast neutrals that enter along the axis are not bound by it. Nor is the total flux onto a floor that sends molecules back, since the same molecule can then arrive several times. It is not an etch rate, which also depends on ions and on the floor reaction. The remaining computed values are in the numerical output.

## Computed results

```
kernel normalisation, from cosine law: 1.000000
one-sided second moment / r^2: 1.333333
L/r = 30: W from exit flow 0.07694, mid-section 0.07695, energy 0.07694
L/r, W, lower bound, 8r/(3L), W/(8r/(3L)):
     10  0.190942  0.122973  0.266667  0.7160
     30  0.076938  0.064279  0.088889  0.8656
    100  0.025276  0.023548  0.026667  0.9479
    300  0.008705  0.008455  0.008889  0.9794
   1000  0.002646  0.002620  0.002667  0.9924
L/r = 10: ray tracing W 0.1902, integral equation 0.1909
same, wall loss 0.05: rays 0.0859, equation 0.0861
same, floor reaction 0.3: rays 0.1323, formula 0.1321
L/r = 400, wall loss 3.33e-05: reduction solved 0.5443, diffusion 0.5514
mean flight between wall hits / r: 1.994
hole radius 50 nm, depth 5000 nm, L/r 100, depth/diameter 50
F atom mass 18.998 u, temperature 350 K
radical pressure 2 mTorr, total pressure 20 mTorr
entrance flux: 8.616e+17 cm^-2 s^-1
long-tube W: 0.02667; solved W: 0.02528
floor flux, long-tube limit: 2.298e+16 cm^-2 s^-1
floor flux, solved W: 2.178e+16 cm^-2 s^-1
limit exceeds solved W by 5.50 %
wall flux ratio q near mouth 0.9890, near floor 0.0110
wall loss at which kappa L = 1: 1.33e-04
wall loss 1e-04 per hit: W 2.214e-02, factor 0.8760
wall loss 1e-03 per hit: W 8.479e-03, factor 0.3354
wall loss 1e-02 per hit: W 2.437e-04, factor 0.0096
floor reaction 0.1: consumed fraction 0.02059, factor 0.815
mirror fraction 0.1: traced factor 1.208 +- 0.020, long-tube factor 1.222
collision diameter 0.35 nm, mean free path 3.33 mm
hole diameter / mean free path: 3.00e-05
atom diameter / hole diameter: 0.0035
```
